# Appendix: Scissor self-energy, renormalised velocity and invariant mass

A scissor self-energy raises all conduction bands of a crystal by one constant energy and leaves the valence bands in place. The interband velocity then grows with the gap, while the effective mass keeps its value. This appendix derives both statements, identifies the term that reconciles them, and gives the consequences for the parameters of a two-band $\mathbf k\cdot\mathbf p$ model.

## 1. Premises and conventions

**Hamiltonian.** The electron obeys $H=\mathbf p^2/2m_0+V(\mathbf r)$ with a local, lattice-periodic potential $V$ and without spin-orbit coupling. On the periodic parts of the Bloch functions it acts as

$$H(\mathbf k)=e^{-i\mathbf k\cdot\mathbf r}He^{i\mathbf k\cdot\mathbf r}=\frac{(\mathbf p+\hbar\mathbf k)^2}{2m_0}+V(\mathbf r). \tag{1}$$

**Line in reciprocal space.** Set $\mathbf k=\mathbf k_0+\kappa\,\mathbf e$ with a fixed unit vector $\mathbf e$. The symbols $\partial$ and $\partial^2$ denote the first and second derivatives with respect to $\kappa$, taken at $\kappa=0$. Operators and states without an argument also belong to $\kappa=0$.

**Bands.** The eigenstates at $\kappa=0$ are $|n\rangle$ with energies $E_n$. The label $v$ runs over the finite set of valence states, and $c,c'$ run over the conduction states. Near $\kappa=0$ the two sets are separated by a gap, so the projector $P(\kappa)$ on the conduction states is a smooth function of $\kappa$. Write $E_{cv}=E_c-E_v>0$.

**Scissor self-energy.** The shifted Hamiltonian, marked by a tilde, is

$$\tilde H(\kappa)=H(\kappa)+\Delta\,P(\kappa), \tag{2}$$

with a real constant $\Delta$ for which $E_{cv}+\Delta>0$ for every pair $c,v$.

**Velocity.** The velocity operator along $\mathbf e$ is $(i/\hbar)[H,\mathbf e\cdot\mathbf r]$. Differentiation of the first form in (1) gives

$$\partial H(\kappa)=e^{-i\mathbf k\cdot\mathbf r}\,i[H,\mathbf e\cdot\mathbf r]\,e^{i\mathbf k\cdot\mathbf r},$$

so the matrix elements of the velocity are $v_{nm}=\langle n|\partial H|m\rangle/\hbar$. The same step holds for $\tilde H$, whence $\tilde v_{nm}=\langle n|\partial\tilde H|m\rangle/\hbar$. For the unshifted Hamiltonian, the second form in (1) gives

$$v_{cv}=\frac{\langle c|\mathbf e\cdot\mathbf p|v\rangle}{m_0},\qquad \partial^2H=\frac{\hbar^2}{m_0}. \tag{3}$$

**Mass.** The effective mass along $\mathbf e$ is defined by $1/m^*=\hbar^{-2}\,\partial^2E_c$. With this sign convention, a band that curves downwards has a negative mass.

## 2. The mass is invariant

Let $|u_n(\kappa)\rangle$ be an eigenstate of $H(\kappa)$ with energy $E_n(\kappa)$. The projector $P(\kappa)$ returns this state if it belongs to the conduction set and gives zero if it belongs to the valence set. Therefore

$$\tilde H(\kappa)|u_c(\kappa)\rangle=[E_c(\kappa)+\Delta]\,|u_c(\kappa)\rangle,\qquad \tilde H(\kappa)|u_v(\kappa)\rangle=E_v(\kappa)|u_v(\kappa)\rangle. \tag{4}$$

The eigenstates are unchanged and the conduction energies move by a constant. A constant has no second derivative, so

$$\tilde m^*=m^*. \tag{5}$$

Perturbation theory in $\kappa$ must give the same answer. It does so once the dependence of $P$ on $\kappa$ is kept to second order, and the next three sections carry this out.

## 3. Derivatives of the projector

Two identities hold at every $\kappa$ near zero:

$$[H(\kappa),P(\kappa)]=0,\qquad P(\kappa)^2=P(\kappa). \tag{6}$$

**First derivative between the sets.** Differentiating the commutator gives $[\partial H,P]+[H,\partial P]=0$. Take the element between $\langle c|$ and $|v\rangle$. Since $P|v\rangle=0$ and $\langle c|P=\langle c|$, the first commutator contributes $-\langle c|\partial H|v\rangle$. The second contributes $E_{cv}\langle c|\partial P|v\rangle$. Hence

$$\langle c|\partial P|v\rangle=\frac{\langle c|\partial H|v\rangle}{E_{cv}}=\frac{\hbar v_{cv}}{E_{cv}}. \tag{7}$$

**First derivative within each set.** Differentiating $P^2=P$ gives

$$(\partial P)P+P(\partial P)=\partial P.$$

Between two conduction states the left side is $2\langle c|\partial P|c'\rangle$ and the right side is $\langle c|\partial P|c'\rangle$. Between two valence states the left side vanishes. Thus

$$\langle c|\partial P|c'\rangle=0,\qquad \langle v|\partial P|v'\rangle=0. \tag{8}$$

**Second derivative.** A further differentiation of $P^2=P$ gives

$$(\partial^2P)P+2(\partial P)^2+P(\partial^2P)=\partial^2P.$$

Between two conduction states this reads $2\langle c|\partial^2P|c'\rangle+2\langle c|(\partial P)^2|c'\rangle=\langle c|\partial^2P|c'\rangle$. Insert a complete set of states between the two factors $\partial P$. By (8), the valence states alone contribute, and

$$\langle c|\partial^2P|c'\rangle=-2\sum_v\langle c|\partial P|v\rangle\langle v|\partial P|c'\rangle. \tag{9}$$

For $c'=c$, equation (7) turns this into

$$\langle c|\partial^2P|c\rangle=-2\sum_v\frac{\hbar^2|v_{cv}|^2}{E_{cv}^2}. \tag{10}$$

The sign expresses a loss of weight: as $\kappa$ departs from zero, the conduction space rotates, and the fixed state $|c\rangle$ acquires a component in the valence space.

Between equal valence states the terms with a factor $P$ at the edge vanish, which leaves

$$\langle v|\partial^2P|v\rangle=+2\sum_c\frac{\hbar^2|v_{cv}|^2}{E_{cv}^2}. \tag{11}$$

## 4. The renormalised velocity

From (2), $\partial\tilde H=\partial H+\Delta\,\partial P$. With (7), the interband element is

$$\boxed{\;\tilde v_{cv}=v_{cv}\left(1+\frac{\Delta}{E_{cv}}\right)=v_{cv}\,\frac{E_{cv}+\Delta}{E_{cv}}\;} \tag{12}$$

and with (8) the elements within each set are unchanged: $\tilde v_{cc'}=v_{cc'}$ and $\tilde v_{vv'}=v_{vv'}$.

Division of (12) by the shifted energy difference gives

$$\frac{\hbar\tilde v_{cv}}{E_{cv}+\Delta}=\frac{\hbar v_{cv}}{E_{cv}}. \tag{13}$$

The ratio of velocity to transition energy is therefore invariant. By (7) this ratio measures how fast the conduction space rotates with $\kappa$, and the scissor term leaves the eigenstates, hence this rotation, untouched.

## 5. The mass from perturbation theory

Assume now that the level $E_c$ is non-degenerate at $\kappa=0$. The expansion

$$\tilde H(\kappa)=\tilde H+\kappa\,\partial\tilde H+\tfrac12\kappa^2\,\partial^2\tilde H+\dots$$

contains a first-order and a second-order perturbation. Collecting the terms of order $\kappa^2$ in the energy and multiplying by two gives

$$\partial^2\tilde E_c=\langle c|\partial^2\tilde H|c\rangle+2\sum_{n\neq c}\frac{|\langle n|\partial\tilde H|c\rangle|^2}{\tilde E_c-\tilde E_n}. \tag{14}$$

The contributions are as follows.

1. **Direct term.** By (3) and (10),
$$\langle c|\partial^2\tilde H|c\rangle=\frac{\hbar^2}{m_0}-2\Delta\sum_v\frac{\hbar^2|v_{cv}|^2}{E_{cv}^2}.$$

2. **Valence states.** The numerator follows from (12), and the denominator is $E_{cv}+\Delta$. One power of $E_{cv}+\Delta$ cancels:
$$2\sum_v\frac{\hbar^2|\tilde v_{cv}|^2}{E_{cv}+\Delta}=2\sum_v\hbar^2|v_{cv}|^2\,\frac{E_{cv}+\Delta}{E_{cv}^2}.$$

3. **Other conduction states.** Both the velocities $v_{cc'}$ and the differences $E_c-E_{c'}$ are unchanged, so these terms keep their values.

The parts proportional to $\Delta$ in items 1 and 2 are equal and opposite for each valence state separately. What remains is

$$\partial^2\tilde E_c=\frac{\hbar^2}{m_0}+2\sum_v\frac{\hbar^2|v_{cv}|^2}{E_{cv}}+2\sum_{c'\neq c}\frac{\hbar^2|v_{cc'}|^2}{E_c-E_{c'}}=\partial^2E_c, \tag{15}$$

in agreement with (5).

**Valence mass.** For a non-degenerate valence level the direct term (11) is positive, and the denominators in the sum over conduction states are $-(E_{cv}+\Delta)$. The two parts combine to

$$2\sum_c\hbar^2|v_{cv}|^2\left[\frac{\Delta}{E_{cv}^2}-\frac{E_{cv}+\Delta}{E_{cv}^2}\right]=-2\sum_c\frac{\hbar^2|v_{cv}|^2}{E_{cv}},$$

which is the unshifted contribution.

**Degenerate conduction edge.** Let $a,b$ label the members of a conduction multiplet with common energy $E_c$. The second-order effective Hamiltonian of the multiplet contains the matrix

$$W_{ab}=\langle a|\partial^2H|b\rangle+2\sum_{n}\frac{\langle a|\partial H|n\rangle\langle n|\partial H|b\rangle}{E_c-E_n},$$

where $n$ runs over the states outside the multiplet. After the shift, (9) adds $-2\Delta\,\hbar^2v_{av}v_{vb}/E_{cv}^2$ for each $v$, and the sum changes by the opposite amount. The matrix $W$ is invariant. By (8) the first-order matrix $\langle a|\partial H|b\rangle$ is invariant as well, so the effective Hamiltonian changes by the constant $\Delta$.

## 6. Two-band form and the Kane energy

Keep one conduction state and one valence state, separated by $E_g$ at $\kappa=0$, with $v_{cc}=v_{vv}=0$. The Kane energies before and after the shift are defined by

$$E_P=2m_0|v_{cv}|^2,\qquad \tilde E_P=2m_0|\tilde v_{cv}|^2=E_P\left(\frac{E_g+\Delta}{E_g}\right)^2. \tag{16}$$

Multiplication of (14) by $m_0/\hbar^2$ gives

$$\frac{m_0}{m^*}=1-\frac{\Delta E_P}{E_g^2}+\frac{\tilde E_P}{E_g+\Delta}=1+\frac{E_P}{E_g}. \tag{17}$$

**Closed form.** The two-band model allows a check that does not use perturbation theory. Choose phases so that $v_{cv}$ is real, and write $t=\hbar^2\kappa^2/2m_0$, $s=\hbar\kappa v_{cv}$ and $S=\sqrt{E_g^2+4s^2}$. Then $s^2=E_Pt$. In the basis $(c,v)$, with the valence edge as the zero of energy,

$$H(\kappa)=\begin{pmatrix}E_g+t&s\\ s&t\end{pmatrix},\qquad P(\kappa)=\frac12\begin{pmatrix}1+E_g/S&2s/S\\ 2s/S&1-E_g/S\end{pmatrix}. \tag{18}$$

Multiplication shows that $P^2=P$ and that $HP=[t+(E_g+S)/2]P$, so $P$ projects on the upper band. To second order in $\kappa$, $E_g/S=1-2s^2/E_g^2$, and the shifted Hamiltonian becomes

$$\tilde H(\kappa)\simeq\begin{pmatrix}E_g+\Delta+t\left(1-\dfrac{\Delta E_P}{E_g^2}\right)&s\left(1+\dfrac{\Delta}{E_g}\right)\\ s\left(1+\dfrac{\Delta}{E_g}\right)&t\left(1+\dfrac{\Delta E_P}{E_g^2}\right)\end{pmatrix}. \tag{19}$$

The off-diagonal element contains the renormalised velocity (12). The diagonal elements contain the curvature terms (10) and (11), which act as corrections to the free-electron coefficient of $t$.

## 7. Incomplete shifts and a fitted parameter

Two ways of dropping part of (19) change the mass.

**Fixed momentum element.** Suppose that the gap is widened but $v_{cv}=p_{cv}/m_0$ is kept. This amounts to freezing the projector at $\kappa=0$, that is, to the Hamiltonian $H(\kappa)+\Delta P(0)$. Both derivatives of the added term vanish, and the second-order sum has the denominator $E_g+\Delta$:

$$\left(\frac{m_0}{m^*}-1\right)_{\text{fixed }p}=\frac{E_P}{E_g+\Delta}. \tag{20}$$

**Missing curvature.** Suppose instead that the renormalised velocity is used but the diagonal term (10) is left out. Then

$$\left(\frac{m_0}{m^*}-1\right)_{\text{no curvature}}=\frac{\tilde E_P}{E_g+\Delta}=\frac{E_P(E_g+\Delta)}{E_g^2}. \tag{21}$$

Relative to the invariant value $E_P/E_g$, result (20) carries the factor $E_g/(E_g+\Delta)$ and result (21) carries its inverse. For $\Delta>0$ the first mass is too heavy and the second too light.

**Fitted Kane energy.** A two-band model with plain free-electron terms $t$ on its diagonal can still reproduce both the shifted gap and the invariant conduction mass. Its coupling parameter $E_P^{\text{fit}}$ must satisfy $E_P^{\text{fit}}/(E_g+\Delta)=E_P/E_g$, so

$$E_P^{\text{fit}}=E_P\,\frac{E_g+\Delta}{E_g}=\sqrt{E_P\tilde E_P}. \tag{22}$$

The parameter fitted to the mass is the geometric mean of the Kane energies before and after the shift. It equals neither of them when $\Delta\neq0$.

## 8. Numerical illustration: the direct gap of silicon

Take the two-band model of Section 6 at $\Gamma$ with a scissor shift $\Delta=0.7$ eV. The gap after the shift is set to the compiled direct gap of silicon, $E_g+\Delta=3.35$ eV (listed by Tiago, 2004; temperature not stated). The gap before the shift is then $E_g=2.65$ eV. The unshifted Kane energy is an assumed model parameter, $E_P=20$ eV. The non-degenerate pair of bands is also an assumption of the model, so the masses below belong to the model and not to silicon.

The velocity grows by the factor

$$\frac{\tilde v_{cv}}{v_{cv}}=\frac{E_g+\Delta}{E_g}=1.264,$$

and the Kane energy rises to $\tilde E_P=31.96$ eV. The three terms of (17) are

$$\frac{m_0}{m^*}=1-1.994+9.541=8.547.$$

The unshifted expression $1+E_P/E_g$ gives $8.547$, the same value. The treatments compare as follows.

| Treatment | $m_0/m^*$ | $m^*/m_0$ |
|---|---|---|
| Full scissor term, (17) | 8.547 | 0.1170 |
| Fixed momentum element, (20) | 6.970 | 0.1435 |
| Renormalised velocity without curvature, (21) | 10.541 | 0.0949 |

A two-band model with plain free-electron diagonal terms needs $E_P^{\text{fit}}=25.28$ eV to combine the shifted gap with the invariant mass $m^*=0.1170\,m_0$.